**Weak-field Hall factor of a circular Fermi line with anisotropic mean free path**

For a mean free path $l_0(1+a\cos4\theta)$ on a circular two-dimensional Fermi line, the weak-field Hall coefficient is $-(1+a^2/2)/(ne)$, where $n$ is the electron density and $-e$ the electron charge. The program solves the Boltzmann equation on a Fourier grid at finite field, extrapolates to zero field, and asserts agreement with this factor to $10^{-8}$ for four values of $a$. It also asserts the same factor for harmonics 3, 5 and 6, the different factor for harmonic 2, and the return to $-1/(ne)$ in strong field. Separately, it follows semiclassical orbits in time and asserts that a speed varying around the circle leaves the factor unchanged to within $2\times10^{-4}$. For warped Fermi lines, the orbits are compared with a geometric formula built from the Fermi area, the area swept by the mean free path and a line integral. For $a=0.4$ the output shows a factor of 1.080 on the circle, and 1.1385 or 1.0193 when the line has a fourfold warp of plus or minus one per cent. The example, in the rough regime of PdCoO$_2$ at room temperature, gives a resistivity of 2.67 µΩ cm and a Hall voltage of −5.54 µV.

## Check in Python

```python
"""
Result under test: electrons on a circular 2D Fermi line with mean free path
l(theta) = l0*(1 + a*cos(4 theta)) have the weak-field Hall coefficient
R_H = -(1 + a^2/2)/(n e), where n = kF^2/(2 pi) is the density per area.

Symbols: kF Fermi radius; a anisotropy of the mean free path; m its harmonic;
b warping of the Fermi line, k(theta) = kF*(1 + b*cos(m theta));
g modulation of the speed around the line; beta = e*B*l0/(hbar*kF);
Hall factor = R_H divided by -1/(n e).
Scaled units in the solvers: hbar = e = kF = l0 = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def boltzmann_resistivity(beta, a, m=4, points=257):
    """Resistivity tensor over its isotropic zero-field value, any field.

    Solves psi/l + beta*dpsi/dtheta = unit vector on a Fourier grid.
    """
    theta = 2 * np.pi * np.arange(points) / points
    index = np.arange(points)
    gap = index[:, None] - index[None, :]
    half_angle = np.pi * gap / points
    np.fill_diagonal(half_angle, 1.0)
    derivative = 0.5 * np.where(gap % 2 == 0, 1.0, -1.0) / np.sin(half_angle)
    np.fill_diagonal(derivative, 0.0)
    path = 1 + a * np.cos(m * theta)
    unit = np.stack([np.cos(theta), np.sin(theta)], axis=1)
    psi = np.linalg.solve(np.diag(1 / path) + beta * derivative, unit)
    conductivity = unit.T @ psi * 2 / points
    return np.linalg.inv(conductivity)


def hall_factor(beta, a, m=4):
    return -boltzmann_resistivity(beta, a, m)[1, 0] / beta


def hall_factor_zero_field(a, m=4, beta=1e-3):
    """Richardson extrapolation of an even function of the field."""
    return (4 * hall_factor(beta, a, m) - hall_factor(2 * beta, a, m)) / 3


def orbit_hall_factor(m, a, b, g, field=5e-4, points=96):
    """Hall factor from orbits followed back in time from the Fermi line."""
    def energy(kx, ky):
        wave = np.cos(m * np.arctan2(ky, kx))
        return 0.5 * ((kx**2 + ky**2) / (1 + b * wave)**2 - 1) * (1 + g * wave)

    def velocity(kx, ky, step=1e-5):
        return ((energy(kx + step, ky) - energy(kx - step, ky)) / (2 * step),
                (energy(kx, ky + step) - energy(kx, ky - step)) / (2 * step))

    def backward(time, state):
        kx, ky, decay, ix, iy = state.reshape(5, points)
        vx, vy = velocity(kx, ky)
        path = 1 + a * np.cos(m * np.arctan2(ky, kx))
        weight = np.exp(-decay)
        return np.concatenate([field * vy, -field * vx,
                               np.hypot(vx, vy) / path,
                               vx * weight, vy * weight])

    theta = 2 * np.pi * np.arange(points) / points
    radius = 1 + b * np.cos(m * theta)
    slope = -b * m * np.sin(m * theta)
    kx, ky = radius * np.cos(theta), radius * np.sin(theta)
    start = np.concatenate([kx, ky, np.zeros(3 * points)])
    end = solve_ivp(backward, (0, 50), start, method="DOP853",
                    rtol=1e-9, atol=1e-12)
    assert end.success
    flights = end.y[:, -1].reshape(5, points)[3:]
    vx, vy = velocity(kx, ky)
    arc = np.hypot(radius, slope) * 2 * np.pi / points
    direction = np.stack([vx, vy]) / np.hypot(vx, vy)
    conductivity = (direction * arc) @ flights.T / (2 * np.pi**2)
    density = np.mean(radius**2) * np.pi / (2 * np.pi**2)
    resistivity = np.linalg.inv(conductivity)
    return -resistivity[1, 0] * density / field


def geometric_hall_factor(m, a, b, points=4096):
    """4*(Fermi area)*(mean-free-path area)/(integral of l along line)^2."""
    theta = 2 * np.pi * np.arange(points) / points
    wave = np.cos(m * theta)
    radius = 1 + b * wave
    slope = -b * m * np.sin(m * theta)
    second = -b * m**2 * wave
    path = 1 + a * wave
    turning = 1 - (radius * second - slope**2) / (radius**2 + slope**2)
    fermi_area = np.pi * np.mean(radius**2)
    path_area = np.pi * np.mean(path**2 * turning)
    line_integral = 2 * np.pi * np.mean(path * np.hypot(radius, slope))
    return 4 * fermi_area * path_area / line_integral**2


# ---- tests of the main result and its intermediate steps ----
largest_error = 0.0
for a_test in (0.0, 0.2, 0.4, 0.8):
    error = abs(hall_factor_zero_field(a_test) - (1 + a_test**2 / 2))
    largest_error = max(largest_error, error)
    small = 1e-4
    sigma = np.linalg.inv(boltzmann_resistivity(small, a_test))
    assert abs(sigma[0, 0] - 1) < 1e-5
    assert abs(sigma[1, 1] - 1) < 1e-5
    assert abs(sigma[0, 1] / small + 1 + a_test**2 / 2) < 1e-5
assert largest_error < 1e-8

# ---- other harmonics, and the strong-field limit ----
a = 0.4
predicted = 1 + a**2 / 2
for m_test in (3, 5, 6):
    assert abs(hall_factor_zero_field(a, m_test) - predicted) < 1e-8
twofold = hall_factor_zero_field(a, 2)
assert abs(twofold - predicted / (1 - a**2 / 4)) < 1e-8
strong = hall_factor(300.0, a)
assert abs(strong - 1) < 1e-4

# ---- orbits: speed drops out on a circle; warped lines ----
# the tolerance covers the finite field used for the orbits
orbit_even = orbit_hall_factor(4, a, 0.0, 0.0)
orbit_speed = orbit_hall_factor(4, a, 0.0, 0.2)
assert abs(orbit_even - predicted) < 2e-4
assert abs(orbit_speed - predicted) < 2e-4
orbit_warp4 = orbit_hall_factor(4, a, 0.01, 0.2)
orbit_warp6 = orbit_hall_factor(6, a, 0.04, 0.0)
assert abs(orbit_warp4 - geometric_hall_factor(4, a, 0.01)) < 5e-4
assert abs(orbit_warp6 - geometric_hall_factor(6, a, 0.04)) < 1e-3
for m_test in (4, 6):
    a_s, b_s = 1e-3, 5e-4
    second_order = a_s**2 / 2 + (m_test**2 - 1) * (a_s * b_s - b_s**2 / 2)
    change = geometric_hall_factor(m_test, a_s, b_s) - 1
    assert abs(change / second_order - 1) < 1e-3
cancelling_warp = brentq(lambda b: geometric_hall_factor(4, a, b) - 1,
                         -0.05, 0.0)

# ---- worked example, rough regime of PdCoO2 at room temperature ----
e, hbar, h = const.e, const.hbar, const.h
kF, spacing, l0 = 9.5e9, 0.59e-9, 60e-9
thickness, current, field = 50e-9, 1e-3, 1.0
strip_width, temperature, mass_ratio = 10e-6, 300.0, 1.5
n_sheet = kF**2 / (2 * np.pi)
n_volume = n_sheet / spacing
sheet_conductance = e**2 / h * kF * l0
resistivity = spacing / sheet_conductance
R_iso = -1 / (n_volume * e)
R_aniso = R_iso * predicted
hall_voltage = R_aniso * current * field / thickness
n_apparent = 1 / (e * abs(R_aniso))
beta_per_tesla = e * l0 / (hbar * kF)

# ---- sizes of neglected effects ----
theta = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
path = l0 * (1 + a * np.cos(4 * theta))
reach = path * np.abs(np.sin(theta)) / strip_width
edge_loss = 2 * np.mean(path / l0 * np.cos(theta)**2
                        * reach * (1 - np.exp(-1 / reach)))
mass = mass_ratio * const.m_e
fermi_energy = (hbar * kF)**2 / (2 * mass)
thermal = const.k * temperature
landau = hbar * e * field / mass

print(f"Largest error of 1+a^2/2, four a values: {largest_error:.1e}")
print(f"a = {a:.2f}, predicted Hall factor: {predicted:.4f}")
print(f"Boltzmann solution, zero field: {hall_factor_zero_field(a):.6f}")
print(f"Orbits, uniform speed: {orbit_even:.5f}")
print(f"Orbits, speed modulated by 20 %: {orbit_speed:.5f}")
print(f"Sixfold l, same a: {hall_factor_zero_field(a, 6):.6f}")
print(f"Twofold l, same a: {twofold:.6f}")
print("Hall factor against beta = e B l0/(hbar kF):")
for beta in (0.01, 0.1, 0.3, 1.0, 3.0, 10.0):
    print(f"  beta {beta:5.2f}: {hall_factor(beta, a):.5f}")
print(f"  beta 300: {strong:.6f}")
print("Example inputs:")
print(f"  kF = {kF*1e-9:.2f} nm^-1, spacing = {spacing*1e9:.2f} nm")
print(f"  l0 = {l0*1e9:.0f} nm, film thickness = {thickness*1e9:.0f} nm")
print(f"  current = {current*1e3:.1f} mA, field = {field:.1f} T")
print(f"Density per layer: {n_sheet*1e-18:.3f} nm^-2")
print(f"Density per volume: {n_volume*1e-6:.3e} cm^-3")
print(f"kF*l0: {kF*l0:.0f}")
print(f"Conductance per layer: {sheet_conductance*1e3:.3f} mS")
print(f"Resistivity: {resistivity*1e8:.3f} uOhm cm")
print(f"R_H isotropic: {R_iso*1e10:.4f} e-10 m^3/C")
print(f"R_H anisotropic: {R_aniso*1e10:.4f} e-10 m^3/C")
print(f"Hall voltage: {hall_voltage*1e6:.3f} uV")
print(f"Apparent density 1/(e|R_H|): {n_apparent*1e-6:.3e} cm^-3")
print(f"Error of apparent density: {100*(n_apparent/n_volume-1):.2f} %")
print(f"beta at 1 T: {beta_per_tesla:.5f}")
print(f"Field for beta = 1: {1/beta_per_tesla:.1f} T")
print("Neglected effects:")
for tesla in (1.0, 9.0):
    beta = beta_per_tesla * tesla
    factor = hall_factor(beta, a)
    extra = boltzmann_resistivity(beta, a)[0, 0] - 1
    print(f"  {tesla:.0f} T: Hall factor {factor:.5f}, "
          f"magnetoresistance {100*extra:.4f} %")
for m_w, b_w in ((4, 0.01), (4, -0.01), (6, 0.04), (6, -0.04)):
    print(f"  warp m={m_w}, b={b_w:+.2f}: Hall factor "
          f"{geometric_hall_factor(m_w, a, b_w):.4f}")
print(f"  orbits, m=4, b=+0.01: {orbit_warp4:.4f}")
print(f"  orbits, m=6, b=+0.04: {orbit_warp6:.4f}")
print(f"  fourfold b that cancels the effect: {cancelling_warp:.5f}")
print(f"  strip width: {strip_width*1e6:.0f} um, diffuse edges")
print(f"  conductance lost at side edges (film faces not counted): {100*edge_loss:.3f} %")
print(f"  T = {temperature:.0f} K, mass = {mass_ratio:.1f} electron masses")
print(f"  Fermi energy: {fermi_energy/e:.3f} eV")
print(f"  (kT/E_F)^2: {(thermal/fermi_energy)**2:.2e}")
print(f"  Landau spacing/kT at 1 T: {landau/thermal:.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
Largest error of 1+a^2/2, four a values: 5.9e-09
a = 0.40, predicted Hall factor: 1.0800
Boltzmann solution, zero field: 1.080000
Orbits, uniform speed: 1.08000
Orbits, speed modulated by 20 %: 1.08000
Sixfold l, same a: 1.080000
Twofold l, same a: 1.125000
Hall factor against beta = e B l0/(hbar kF):
  beta  0.01: 1.07961
  beta  0.10: 1.05145
  beta  0.30: 0.99675
  beta  1.00: 0.99461
  beta  3.00: 0.99925
  beta 10.00: 0.99993
  beta 300: 1.000000
Example inputs:
  kF = 9.50 nm^-1, spacing = 0.59 nm
  l0 = 60 nm, film thickness = 50 nm
  current = 1.0 mA, field = 1.0 T
Density per layer: 14.364 nm^-2
Density per volume: 2.435e+22 cm^-3
kF*l0: 570
Conductance per layer: 22.082 mS
Resistivity: 2.672 uOhm cm
R_H isotropic: -2.5637 e-10 m^3/C
R_H anisotropic: -2.7688 e-10 m^3/C
Hall voltage: -5.538 uV
Apparent density 1/(e|R_H|): 2.254e+22 cm^-3
Error of apparent density: -7.41 %
beta at 1 T: 0.00960
Field for beta = 1: 104.2 T
Neglected effects:
  1 T: Hall factor 1.07964, magnetoresistance 0.0124 %
  9 T: Hall factor 1.05719, magnetoresistance 0.8656 %
  warp m=4, b=+0.01: Hall factor 1.1385
  warp m=4, b=-0.01: Hall factor 1.0193
  warp m=6, b=+0.04: Hall factor 1.5765
  warp m=6, b=-0.04: Hall factor 0.5036
  orbits, m=4, b=+0.01: 1.1385
  orbits, m=6, b=+0.04: 1.5765
  fourfold b that cancels the effect: -0.01311
  strip width: 10 um, diffuse edges
  conductance lost at side edges (film faces not counted): 0.198 %
  T = 300 K, mass = 1.5 electron masses
  Fermi energy: 2.292 eV
  (kT/E_F)^2: 1.27e-04
  Landau spacing/kT at 1 T: 2.99e-03
ALL CHECKS PASSED
```
